# Coupled Phonon-Plasmon Modes and Their Avoided Crossing in a Polar Semiconductor: test program

```python
"""Coupled longitudinal phonon-plasmon modes of a polar semiconductor.
Result under test: the zeros of eps(w) obey
  w^4 - (wL^2 + wp^2) w^2 + wp^2 wT^2 = 0,
and their least separation over density is sqrt(wL^2 - wT^2), at wp = wT.
wT, wL: transverse, longitudinal phonon energies; wp: plasma energy screened by
eps_inf; n: carrier density (cm^-3). All mode energies are hbar*w in meV.
Damping: gamma for carriers, Gamma for phonons (full widths, meV).
The CdTe parameters are rough typical values."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import wofz

hbar, e, eps0, me, kB = sc.hbar, sc.e, sc.epsilon_0, sc.m_e, sc.k
wT, wL, eps_inf, mass_ratio = 17.5, 21.0, 7.1, 0.10
T, band_gap, Gamma_ph = 300.0, 1500.0, 1.0       # K, meV, meV
cell_nm, ion_mass_u = 0.648, 59.8                # cubic edge, reduced ion mass
wavelength_nm = 1064.0
m = mass_ratio * me
M = ion_mass_u * sc.atomic_mass
N = 4 / (cell_nm * 1e-9)**3                      # ion pairs per m^3
to_meV2 = (hbar / e * 1e3)**2                    # (rad/s)^2 -> meV^2
c = e**2 / (eps0 * eps_inf) * to_meV2
kT = kB * T / e * 1e3


def plasma(n):
    return np.sqrt(c * n * 1e6 / m)


def density(wp):
    return wp**2 * m / c / 1e6


def stiffness(n, Z):
    """Equations of motion of ion-pair and carrier displacements with D = 0."""
    nv = n * 1e6
    return np.array([[wT**2 + c * N * Z**2 / M, -c * nv * Z / M],
                     [-c * N * Z / m, c * nv / m]])


Z_ion = brentq(lambda z: np.sqrt(stiffness(0, z)[0, 0]) - wL, 0.1, 10, xtol=1e-14)


def eps_micro(w, n):
    """Dielectric function from ion and carrier polarizations."""
    return (eps_inf + eps_inf * c * N * Z_ion**2 / M / (wT**2 - w**2)
            - eps_inf * c * n * 1e6 / m / w**2)


def zeros(n):
    wp = plasma(n)
    opts = dict(args=(n,), xtol=1e-13, rtol=1e-14, maxiter=500)
    low = brentq(eps_micro, min(1e-3 * wp, 0.1 * wT), wT * (1 - 1e-9), **opts)
    high = brentq(eps_micro, wT * (1 + 1e-9), 1.1 * np.hypot(wL, wp), **opts)
    return low, high


def dynamic_modes(n):
    """Mode energies and ion share of kinetic energy in the upper mode."""
    val, vec = np.linalg.eig(stiffness(n, Z_ion))
    order = np.argsort(val)
    x, u = vec[:, order[1]]
    ion, carrier = N * M * x**2, n * 1e6 * m * u**2
    return np.sqrt(val[order[0]]), np.sqrt(val[order[1]]), ion / (ion + carrier)


def closed_form(n):
    p = plasma(n)**2
    root = np.sqrt((wL**2 + p)**2 - 4 * p * wT**2)
    # lower root written through the product of roots to avoid cancellation
    up2 = (wL**2 + p + root) / 2
    return np.sqrt(p * wT**2 / up2), np.sqrt(up2), (up2 - p) / root


# --- undamped modes: zeros of eps, equations of motion, closed form
ion_shift = Z_ion * e / (M * wT**2 / to_meV2)    # displacement per unit field
eps_static = eps_inf + N * Z_ion * e * ion_shift / eps0
assert abs(eps_static / (eps_inf * wL**2 / wT**2) - 1) < 1e-9
previous = (0.0, 0.0)
for n in np.geomspace(1e15, 1e20, 41):
    lo, hi, share = closed_form(n)
    dlo, dhi, dshare = dynamic_modes(n)
    assert np.allclose(zeros(n), (lo, hi), rtol=1e-8)
    assert np.allclose((dlo, dhi), (lo, hi), rtol=1e-7)
    assert abs(dshare - share) < 1e-6
    assert dlo < wT < wL < dhi and dlo > previous[0] and dhi > previous[1]
    previous = (dlo, dhi)

# --- low- and high-density limits
n = 1e14
lo, hi = zeros(n)
assert abs(lo / (plasma(n) * wT / wL) - 1) < 1e-3
assert abs((hi**2 - wL**2) / (plasma(n)**2 * (1 - wT**2 / wL**2)) - 1) < 1e-3
n = 1e21
lo, hi = zeros(n)
assert abs(lo / wT - 1) < 1e-3
assert abs((hi**2 - plasma(n)**2) / (wL**2 - wT**2) - 1) < 1e-3

# --- avoided crossing: numerical minima over density
gap_min = np.sqrt(wL**2 - wT**2)
n_T, n_L = density(wT), density(wL)
n_sq = density(np.sqrt(2 * wT**2 - wL**2))
found = minimize_scalar(lambda t: np.diff(zeros(t * 1e17))[0],
                        bounds=(0.3, 10), method="bounded",
                        options={"xatol": 1e-8})
assert abs(found.fun - gap_min) < 1e-8
assert abs(found.x * 1e17 / n_T - 1) < 1e-4
found_sq = minimize_scalar(lambda t: np.diff(np.square(zeros(t * 1e17)))[0],
                           bounds=(0.1, 10), method="bounded",
                           options={"xatol": 1e-8})
assert abs(found_sq.x * 1e17 / n_sq - 1) < 1e-4
assert abs(dynamic_modes(n_L)[2] - 0.5) < 1e-6


# --- collision damping
def damped_roots(wp, gamma, Gamma):
    """All four complex zeros, from the real polynomial in s = -i w."""
    return 1j * np.roots([1, Gamma + gamma, wL**2 + Gamma * gamma + wp**2,
                          gamma * wL**2 + Gamma * wp**2, wp**2 * wT**2])


def damped_pair(wp, gamma, Gamma):
    r = damped_roots(wp, gamma, Gamma)
    return r[np.argsort(r.real)][-2:]


def width_from_mobility(mu):
    return hbar / (m * mu * 1e-4) * 1e3


for w in damped_pair(20.0, 9.0, 1.0):
    residual = ((wL**2 - w * (w + 1j)) / (wT**2 - w * (w + 1j))
                - 20.0**2 / (w * (w + 9j)))
    assert abs(residual) < 1e-9
share = dynamic_modes(n_L)[2]
share_T = dynamic_modes(n_T)[2]
for wp, s in ((wL, share), (wT, share_T)):
    pair = damped_pair(wp, 0.03, 0.01)
    assert abs(-2 * pair[1].imag / (s * 0.01 + (1 - s) * 0.03) - 1) < 1e-3
    assert abs(-2 * pair[0].imag / ((1 - s) * 0.01 + s * 0.03) - 1) < 1e-3

gamma_c = 2 * wL / wT * gap_min
wp_c = wL**2 / wT
merged = damped_pair(wp_c, gamma_c, 0.0)
assert abs(merged[1] - merged[0]) < 1e-4         # double root: sqrt of rounding


def follow_phonon(gamma):
    """Follow the root that starts at wL while the density grows."""
    w = wL + 0j
    for wp in np.geomspace(1.0, 200.0, 4000):
        r = damped_roots(wp, gamma, 0.0)
        w = r[np.argmin(abs(r - w))]
    return w.real


end_weak, end_strong = follow_phonon(0.97 * gamma_c), follow_phonon(1.03 * gamma_c)
assert end_weak > 100 and abs(end_strong - wT) < 1
mu_c = hbar / (m * gamma_c * 1e-3) * 1e4


# --- degeneracy and nonparabolicity at the density of least gap
def fermi_integral(eta, g=lambda x: 1.0):
    return quad(lambda y: 2 * y**2 * g(y**2) / (1 + np.exp(y**2 - eta)), 0, 8)[0]


prefactor = (2 * m * kB * T / hbar**2)**1.5 / (2 * np.pi**2)
eta = brentq(lambda h: prefactor * fermi_integral(h) - n_T * 1e6, -15, 10)
norm = fermi_integral(eta)
mean_E = kT * fermi_integral(eta, lambda x: x) / norm


def inverse_mass(x):
    """Direction-averaged m/m_eff in a two-band dispersion, x = parabolic E/kT."""
    E = x * kT
    s = np.sqrt(1 + 4 * E / band_gap)
    return 1 / s - 4 * E / (3 * band_gap * s**3)


def band(k):                                     # parabolic energy is k^2, meV
    return band_gap / 2 * (np.sqrt(1 + 4 * k**2 / band_gap) - 1)


k, h = np.sqrt(2 * kT), 1e-3
laplacian = ((band(k + h) - 2 * band(k) + band(k - h)) / h**2
             + (band(k + h) - band(k - h)) / (h * k))
assert abs(laplacian / 6 - inverse_mass(2.0)) < 1e-5
mass_rise = norm / fermi_integral(eta, inverse_mass) - 1
bohr_nm = sc.physical_constants["Bohr radius"][0] * 1e9 * eps_static / mass_ratio
n_mott = (0.25 / bohr_nm)**3 * 1e21

# --- thermal motion at finite wavevector (classical carriers, no collisions)
# The mean-field response is marginal here: under one electron per screening sphere.
v_th = np.sqrt(kB * T / m)
q_light = 4 * np.pi * np.sqrt(eps_inf) / wavelength_nm           # 1/nm
qv_light = hbar * q_light * 1e9 * v_th / e * 1e3                 # meV


def thermal_response(w, qv, wp):
    z = w / (np.sqrt(2) * qv)
    return (wp / qv)**2 * (1 + z * 1j * np.sqrt(np.pi) * wofz(z))


def average_part(part):
    w = 14 + 3j
    return quad(lambda t: part(-wT**2 * np.exp(-t**2 / 2) / np.sqrt(2 * np.pi)
                               / (w - qv_light * t)**2), -12, 12, limit=200)[0]


direct = average_part(np.real) + 1j * average_part(np.imag)
assert abs(direct - thermal_response(14 + 3j, qv_light, wT)) < 1e-7


def thermal_eps(w, qv):
    return (wL**2 - w**2) / (wT**2 - w**2) + thermal_response(w, qv, wT)


def thermal_mode(start):
    w = complex(start)
    for fraction in np.linspace(0.2, 1.0, 33):
        qv = fraction * qv_light
        a, b = w, w * (1 + 1e-4)
        fa, fb = thermal_eps(a, qv), thermal_eps(b, qv)
        for _ in range(60):
            if abs(b - a) < 1e-11 or fb == fa:
                break
            a, b, fa = b, b - fb * (b - a) / (fb - fa), fb
            fb = thermal_eps(b, qv)
        w = b
        assert abs(thermal_eps(w, qv)) < 1e-7
    return w


cold = closed_form(n_T)
warm = [thermal_mode(cold[0]), thermal_mode(cold[1])]
q_screen = wT / (hbar * v_th / e * 1e3) / 1e9                    # 1/nm
k_in = np.sqrt(2 * m * mean_E * 1e-3 * e) / hbar / 1e9
k_out = np.sqrt(2 * m * (mean_E + wL) * 1e-3 * e) / hbar / 1e9
cosines = np.linspace(-1, 1, 2001)
q_absorb = np.sqrt(k_in**2 + k_out**2 - 2 * k_in * k_out * cosines).min()

# --- output
print("CdTe, rough typical parameters")
print(f"hbar wT = {wT:.1f} meV, hbar wL = {wL:.1f} meV")
print(f"eps_inf = {eps_inf:.1f}, mass = {mass_ratio:.2f} m_e, T = {T:.0f} K")
print(f"cubic edge = {cell_nm:.3f} nm, reduced ion mass = {ion_mass_u:.1f} u")
print(f"implied ion charge Z = {Z_ion:.2f} e")
print(f"static dielectric constant = {eps_static:.2f}")
print(f"plasma energy at 1e17 cm^-3 = {plasma(1e17):.2f} meV")
print(f"least gap = {gap_min:.2f} meV = {gap_min*1e-3*e/(sc.h*sc.c)/100:.1f} cm^-1")
print(f"least gap found numerically = {found.fun:.2f} meV")
print(f"density of least gap (wp=wT) = {n_T:.3e} cm^-3")
print(f"density found numerically = {found.x*1e17:.3e} cm^-3")
print(f"density of equal mixing (wp=wL) = {n_L:.3e} cm^-3")
print(f"gap at equal mixing = {np.diff(zeros(n_L))[0]:.2f} meV")
print(f"density of least gap in squares = {n_sq:.3e} cm^-3")
print("undamped modes: n (cm^-3), wp, lower, upper (meV), phonon share of upper")
for n in sorted([1e16, 5e16, n_T, n_L, 5e17, 2e18]):
    lo, hi = zeros(n)
    print(f"{n:.3e} {plasma(n):6.2f} {lo:6.2f} {hi:6.2f} {dynamic_modes(n)[2]:.3f}")
print(f"phonon width used = {Gamma_ph:.1f} meV")
for mu in (1000.0, 500.0):
    g = width_from_mobility(mu)
    a, b = damped_pair(wT, g, Gamma_ph)
    scan = min(np.diff(damped_pair(plasma(t), g, Gamma_ph).real)[0]
               for t in np.geomspace(3e16, 2e18, 1500))
    print(f"mobility {mu:.0f} cm2/Vs: carrier width = {g:.2f} meV")
    print(f"  at wp=wT lower: {a.real:.2f} meV, full width {-2*a.imag:.2f} meV")
    print(f"  at wp=wT upper: {b.real:.2f} meV, full width {-2*b.imag:.2f} meV")
    print(f"  least real-part gap over density = {scan:.2f} meV")
print(f"critical carrier width (no phonon width) = {gamma_c:.2f} meV")
print(f"critical mobility = {mu_c:.0f} cm2/Vs")
print(f"coalescence: wp = {wp_c:.2f} meV, n = {density(wp_c):.3e} cm^-3")
print(f"followed root ends at {end_weak:.1f} meV (width 3% below critical)")
print(f"followed root ends at {end_strong:.1f} meV (width 3% above critical)")
print(f"kT = {kT:.2f} meV, chemical potential = {eta*kT:.1f} meV")
print(f"mean carrier energy = {mean_E:.2f} meV, classical = {1.5*kT:.2f} meV")
print(f"band gap used = {band_gap/1e3:.1f} eV, mass rise at wp=wT (parabolic filling) = {100*mass_rise:.1f} %")
print(f"rough donor metallization density = {n_mott:.1e} cm^-3")
print(f"light: {wavelength_nm:.0f} nm, backscattering q (index sqrt(eps_inf)) = {q_light:.4f} nm^-1")
for name, w in zip(("lower", "upper"), warm):
    print(f"  thermal {name}: {w.real:.2f} meV, Landau width {-2*w.imag:.3f} meV")
print(f"screening wavevector at wp=wT = {q_screen:.3f} nm^-1")
print(f"least q to absorb hbar wL at mean energy = {q_absorb:.3f} nm^-1")
print("OK")
```

Output:

```
CdTe, rough typical parameters
hbar wT = 17.5 meV, hbar wL = 21.0 meV
eps_inf = 7.1, mass = 0.10 m_e, T = 300 K
cubic edge = 0.648 nm, reduced ion mass = 59.8 u
implied ion charge Z = 2.27 e
static dielectric constant = 10.22
plasma energy at 1e17 cm^-3 = 13.94 meV
least gap = 11.61 meV = 93.6 cm^-1
least gap found numerically = 11.61 meV
density of least gap (wp=wT) = 1.577e+17 cm^-3
density found numerically = 1.577e+17 cm^-3
density of equal mixing (wp=wL) = 2.271e+17 cm^-3
gap at equal mixing = 12.12 meV
density of least gap in squares = 8.831e+16 cm^-3
undamped modes: n (cm^-3), wp, lower, upper (meV), phonon share of upper
1.000e+16   4.41   3.65  21.15 0.986
5.000e+16   9.85   7.91  21.81 0.916
1.577e+17  17.50  12.63  24.24 0.657
2.271e+17  21.00  14.04  26.17 0.500
5.000e+17  31.16  16.05  33.98 0.205
2.000e+18  62.32  17.18  63.48 0.039
phonon width used = 1.0 meV
mobility 1000 cm2/Vs: carrier width = 11.58 meV
  at wp=wT lower: 12.28 meV, full width 8.51 meV
  at wp=wT upper: 23.48 meV, full width 4.07 meV
  least real-part gap over density = 10.97 meV
mobility 500 cm2/Vs: carrier width = 23.15 meV
  at wp=wT lower: 9.71 meV, full width 19.67 meV
  at wp=wT upper: 22.05 meV, full width 4.49 meV
  least real-part gap over density = 7.58 meV
critical carrier width (no phonon width) = 27.86 meV
critical mobility = 416 cm2/Vs
coalescence: wp = 25.20 meV, n = 3.270e+17 cm^-3
followed root ends at 199.9 meV (width 3% below critical)
followed root ends at 17.5 meV (width 3% above critical)
kT = 25.85 meV, chemical potential = -40.0 meV
mean carrier energy = 40.14 meV, classical = 38.78 meV
band gap used = 1.5 eV, mass rise at wp=wT (parabolic filling) = 8.2 %
rough donor metallization density = 9.9e+16 cm^-3
light: 1064 nm, backscattering q (index sqrt(eps_inf)) = 0.0315 nm^-1
  thermal lower: 14.40 meV, Landau width 0.749 meV
  thermal upper: 24.73 meV, Landau width 0.000 meV
screening wavevector at wp=wT = 0.125 nm^-1
least q to absorb hbar wL at mean energy = 0.076 nm^-1
OK
```
